\section*{Topological frequency conversion when the two tones are commensurate}

Two tones with phases $\theta_i=\omega_i t+\varphi_i$ and $\omega_i=2\pi f_i$ drive a two-level system that follows its lower state. If $\omega_1/\omega_2$ is irrational, the mean powers received by the tones are
\begin{equation}
\overline{P}_1=-\overline{P}_2=C\,\frac{\hbar\omega_1\omega_2}{2\pi}=C\,h f_1f_2 ,
\end{equation}
with an integer $C$. This guide examines the word \emph{irrational}. Synthesised tones at whole multiples of one reference frequency violate it.

\subsection*{Step 1: the power at one instant}

The model of an Al transmon qubit keeps two levels, in the frame rotating with its carrier:
\begin{equation}
H=\tfrac12\hbar\Omega\,\mathbf d\cdot\boldsymbol\sigma,\qquad
\mathbf d=(\sin\theta_1,\ \sin\theta_2,\ m-\cos\theta_1-\cos\theta_2).
\end{equation}
Write $r=|\mathbf d|$, $\mathbf n=\mathbf d/r$ and $\partial_i=\partial/\partial\theta_i$. The lower energy is $E=-\tfrac12\hbar\Omega r$. The power received by tone $i$ is defined as $P_i=-\omega_i\langle\partial_iH\rangle$, the work rate belonging to this rotating-frame $H$.

\textbf{Predict.} In the lower state $\langle\boldsymbol\sigma\rangle=-\mathbf n$. In which direction does the spin lean when $\mathbf n$ moves slowly?

\textbf{Answer.} Perpendicular to both $\mathbf n$ and its velocity. Put $\langle\boldsymbol\sigma\rangle=-\mathbf n+\boldsymbol\delta$ into the precession equation $d\langle\boldsymbol\sigma\rangle/dt=\Omega\,\mathbf d\times\langle\boldsymbol\sigma\rangle$. To first order in $\omega_i/\Omega$, the derivative of $\boldsymbol\delta$ drops out, and
\begin{equation}
-\dot{\mathbf n}=\Omega r\,\mathbf n\times\boldsymbol\delta
\quad\Longrightarrow\quad
\boldsymbol\delta=\frac{\mathbf n\times\dot{\mathbf n}}{\Omega r},\qquad
\dot{\mathbf n}=\omega_1\partial_1\mathbf n+\omega_2\partial_2\mathbf n .
\end{equation}
In $\langle\partial_1H\rangle=\tfrac12\hbar\Omega\,\partial_1\mathbf d\cdot\langle\boldsymbol\sigma\rangle$ the $\omega_1$ part of $\boldsymbol\delta$ cancels, because $\partial_1\mathbf n\cdot(\mathbf n\times\partial_1\mathbf n)=0$. The rest gives
\begin{equation}
P_1=-\omega_1\,\partial_1E+\hbar\omega_1\omega_2F,\qquad
F=\tfrac12\,\mathbf n\cdot(\partial_1\mathbf n\times\partial_2\mathbf n)
=\frac{m\cos\theta_1\cos\theta_2-\cos\theta_1-\cos\theta_2}{2r^3}.
\end{equation}
Here $F$ is the Berry curvature of the lower state $|g\rangle$, with the connection $A_i=i\langle g|\partial_i g\rangle$.

\subsection*{Step 2: where irrationality enters}

\textbf{Predict.} The first term of $P_1$ contains the large frequency $\Omega$. Why is it missing from the quantised result?

\textbf{Answer.} For irrational $\omega_1/\omega_2$ the path fills the phase torus evenly, so a time average equals a torus average (Kronecker--Weyl theorem, for continuous functions). The torus average of $\partial_1E$ vanishes because $E$ is periodic. The torus average of $F$ is $C/2\pi$, where
\begin{equation}
C=\frac1{2\pi}\int_0^{2\pi}\!\!\int_0^{2\pi}F\,d\theta_1\,d\theta_2
\end{equation}
counts how often $\mathbf n$ covers the sphere, with orientation. For $0<m<2$ the direction $-\hat{\mathbf z}$ is reached at $(0,0)$ alone. The numerator of $F$ there is $m-2<0$, so $C=-1$. For $-2<m<0$ the direction $+\hat{\mathbf z}$ is reached at $(\pi,\pi)$ alone, where the numerator is $m+2>0$, so $C=+1$.

Irrationality therefore does two jobs: it removes the energy term and it makes the time average of $F$ equal to $C/2\pi$, with $C$ an integer.

\subsection*{Step 3: drop the assumption}

Let $\omega_1=p\,\omega_0$ and $\omega_2=q\,\omega_0$ with coprime positive integers $p,q$. The path now closes after the time $2\pi/\omega_0$.

\textbf{Predict.} Which combination of the phases stays fixed along the path?

\textbf{Answer.} $\chi=q\theta_1-p\theta_2=q\varphi_1-p\varphi_2$. A Fourier term $e^{i(k_1\theta_1+k_2\theta_2)}$ survives the time average if $k_1p+k_2q=0$, that is, if $(k_1,k_2)=n(q,-p)$ with integer $n$. It then contributes $e^{in\chi}$. Since $\partial_1$ multiplies this term by $inq$, the path averages $\overline E(\chi)$ and $\overline F(\chi)$ give
\begin{equation}
\overline{P}_1(\chi)=-q\,\omega_1\frac{d\overline E}{d\chi}+\hbar\omega_1\omega_2\,\overline F(\chi).
\end{equation}
Both $r$ and $F$ depend on the phases through cosines alone. Their coefficients at $(q,-p)$ are therefore real:
\begin{equation}
r_{qp}=\frac1{\pi^2}\int_0^{\pi}\!\!\int_0^{\pi} r\,\cos q\theta_1\cos p\theta_2\;d\theta_1\,d\theta_2 ,
\end{equation}
and $F_{qp}$ follows with $F$ in place of $r$. Keeping $n=0,\pm1$, we have $\overline E=-\tfrac12\hbar\Omega\,(r_{00}+2r_{qp}\cos\chi)$ and $\overline F=C/2\pi+2F_{qp}\cos\chi$. Hence
\begin{equation}
\frac{\overline{P}_1}{h f_1f_2}=C-2\pi q\,\frac{\Omega}{\omega_2}\,r_{qp}\sin\chi+4\pi F_{qp}\cos\chi .
\end{equation}
The sine term is the first correction in the slow-drive ordering: it carries the factor $\Omega/\omega_2$, which the cosine term lacks. Its amplitude, in units of $hf_1f_2$, is
\begin{equation}
A_{pq}=2\pi q\,\frac{\Omega}{\omega_2}\,|r_{qp}| .
\end{equation}
At fixed $r_{qp}$, slowing both tones together enlarges $A_{pq}$. A more adiabatic drive does not cure commensurability.

\subsection*{Step 4: the size at a few MHz}

Take $f_1=$ 2 MHz and $f_2=$ 3 MHz, so that $p:q=2:3$. The model parameters are an assumed $\Omega/2\pi=$ 60 MHz and an assumed $m=$ 1. For this $m$,
\begin{equation}
r=\sqrt{1+2(1-\cos\theta_1)(1-\cos\theta_2)}\ \ge 1 ,
\end{equation}
so the level splitting $\hbar\Omega r$ never falls below $\hbar\Omega$. The quantised power has the magnitude $hf_1f_2=$ 3.98 × 10⁻²¹ W.

\textbf{Predict.} Keep $f_2$ and $\Omega$, and choose $f_1$ for the ratios $1:1$, $1:2$ and $2:3$. In which cases does the correction amplitude exceed the quantised power?

\textbf{Answer.}

\begin{center}
\begin{tabular}{ccc}
\hline
$p:q$ & $f_1$ (MHz) & $A_{pq}$ \\
\hline
$1:1$ & 3 & 14.7 \\
$1:2$ & 1.5 & 3.82 \\
$2:3$ & 2 & 0.170 \\
\hline
\end{tabular}
\end{center}

In the first two cases the amplitude exceeds 1, so the phase offset $\chi$ can reverse the mean power flow. At $2:3$ it stays below 1 and amounts to 6.77 × 10⁻²² W. The curvature term has the smaller amplitude $4\pi|F_{32}|=$ 0.0237.

Integrating the Step 1 power along the closed $2:3$ path, with all harmonics retained, gives these values of $\overline{P}_1/(hf_1f_2)$:
\begin{itemize}
\item −0.830 at $\chi=\pi/2$;
\item −1.17 at $\chi=-\pi/2$.
\end{itemize}
The quantised value is $-1$. Energy flows from tone 1 to tone 2 at both offsets, but at different rates.

\subsection*{Step 5: recover the integer}

\textbf{Predict.} What happens to the correction if $f_1$ is raised by 1 kHz?

\textbf{Answer.} The offset drifts at the rate $\dot\chi=q\omega_1-p\omega_2$. It passes through a full turn in
\begin{equation}
T_\chi=\frac{1}{|q f_1-p f_2|},
\end{equation}
which is 0.333 ms here. Over that time every factor $e^{in\chi}$ with $n\neq0$ averages to zero, and with it the whole $2:3$ correction. An average over much less than $T_\chi$ still records the power at nearly fixed $\chi$.